\section*{Why rehybridization fits several transition-metal charge states into one gap}

\section*{Several levels where the bare repulsion allows one}

A model transition-metal impurity has a repulsion of 5.0 eV between two electrons in its d shell, and it sits in a semiconductor with a gap of 3.2 eV. If each added electron cost 5.0 eV more than the last, at most one charge transition level could lie in the gap. The mean-field calculation puts the first five at 0.62, 1.01, 1.61, 2.28 and 2.77 eV above the valence edge, and further ones crowd just below the conduction edge. Over the first five levels the impurity takes up five electrons, yet its d charge rises only from 2.96 to 3.72 electrons.

Two effects produce this. The spin-orbital that receives an added electron gains less than one electron of d charge, because its states spread over the neighbours. All the spin-orbitals then rehybridize, moving d charge onto the neighbours. Both effects need strong coupling to the host, and one short formula contains them.

\section*{The model}

In this version of the Haldane-Anderson model the d shell has $N=10$ spin-orbitals, called flavours, each coupled to its own valence and conduction band:
\begin{equation}
H=\sum_i\Big[E_d n_i+\sum_k\epsilon_k c^\dagger_{ik}c_{ik}
+\sum_k(V_k d_i^\dagger c_{ik}+\mathrm{h.c.})\Big]
+U\sum_{i<j}n_in_j .
\end{equation}
Here $n_i=d_i^\dagger d_i$, and $\sum_k|V_k|^2=V^2$ for each band separately. The bands are semi-elliptic with half-width $W$. Energies are measured from the valence edge, and $m$ denotes midgap. Crystal field, Hund exchange, repulsion on the neighbours and lattice relaxation are omitted at first.

With its valence band full, a flavour is called unfilled ($u$); with one more electron it is filled ($o$). The number of filled flavours is $p$. An unfilled flavour still has some d charge, because valence states mix with the d orbital. Thus $p$ counts electrons on the whole defect, not in the d shell.

The electron number of each flavour is conserved. In a Hartree-Fock determinant that respects this, $\langle d_i^\dagger d_j\rangle=0$ for $i\ne j$, and the interaction energy is
\begin{equation}
U\sum_{i<j}n_in_j=\frac U2\Big(N_d^2-\sum_i n_i^2\Big),\qquad N_d=\sum_i n_i ,
\end{equation}
where $n_i$ now denotes a mean occupation. Let $T_i(n_i)$ be the band and hybridization energy of flavour $i$ at prescribed $n_i$. If the d level of that flavour is $E$, its lowest energy is $\Phi_i(E)=T_i+En_i$, with $T_i'(n_i)=-E$ and $d\Phi_i/dE=n_i$. Making the total energy stationary in $n_i$ gives
\begin{equation}
T_i'(n_i)+E_d+U(N_d-n_i)=0
\quad\Rightarrow\quad E_i=E_d+U(N_d-n_i).
\label{level}
\end{equation}
An electron feels all the d charge except that of its own flavour.

\section*{The effective repulsion}

All filled flavours share one occupation $n_o$, and all unfilled ones share $n_u$. The energy is then a smooth function of $p$:
\begin{align}
E(p)={}&pT_o+(N-p)T_u+E_dN_d\nonumber\\
&+\frac U2\left[N_d^2-pn_o^2-(N-p)n_u^2\right],\\
N_d={}&pn_o+(N-p)n_u .
\end{align}
Since $E$ is stationary in $n_o$ and $n_u$, only the explicit dependence on $p$ contributes to its first derivative. With $x=E_d+UN_d$ and $\delta=n_o-n_u$,
\begin{equation}
\frac{dE}{dp}=T_o-T_u+x\delta-\frac U2(n_o^2-n_u^2)=A_o(x)-A_u(x),
\label{addition}
\end{equation}
where $A_a=T_a+xn_a-Un_a^2/2$ for $a=o,u$. Differentiation gives
\begin{equation}
\frac{dA_a}{dx}=n_a+\frac{dn_a}{dx}(T_a'+x-Un_a)=n_a ,
\end{equation}
because the bracket vanishes by Eq.~(\ref{level}). The curvature of the energy is therefore
\begin{equation}
U_{\rm eff}\equiv\frac{d^2E}{dp^2}=\delta\frac{dx}{dp}
=U\delta\frac{dN_d}{dp}.
\label{curvature}
\end{equation}
The repulsion acts only through the d charge that actually accumulates.

To find that charge, define the polarizability $\chi_a=-dn_a/dE_a$. Second-order perturbation theory for a shift of the d level gives
\begin{equation}
\chi_a=2\sum_{r\,\rm occ}\sum_{s\,\rm empty}
\frac{w_rw_s}{\epsilon_s-\epsilon_r},
\end{equation}
where $w_r$ is the d weight of eigenstate $r$. Since $E_a=x-Un_a$,
\begin{equation}
dn_a=-\chi_a(dx-U\,dn_a)
\quad\Rightarrow\quad
\frac{dn_a}{dx}=-\frac{\chi_a}{1-U\chi_a}.
\end{equation}
This requires $U\chi_a<1$; otherwise equal occupations within a class are unstable. Summing over the shell,
\begin{equation}
X=p\frac{\chi_o}{1-U\chi_o}+(N-p)\frac{\chi_u}{1-U\chi_u}.
\end{equation}
The derivative of $N_d$ has a direct part $\delta$ and a response part $-X\,dx/dp$, so
\begin{equation}
\frac{dN_d}{dp}=\delta-UX\frac{dN_d}{dp}
\quad\Rightarrow\quad
\frac{dN_d}{dp}=\frac{\delta}{1+UX}.
\label{charge}
\end{equation}
Inserting this in Eq.~(\ref{curvature}) gives the mean-field result
\begin{equation}
U_{\rm eff}=\frac{U\delta^2}{1+UX}.
\label{main}
\end{equation}
The factor $\delta^2$ describes spreading: the flavour that receives the electron gains only the d charge $\delta<1$. This is not the d weight of the newly occupied orbital alone, because the valence states of the same flavour also change as its level drops from $E_u$ to $E_o$. The denominator describes rehybridization: added d charge raises every d level, and each flavour responds by giving some d charge back.

\section*{The numbers for one impurity}

The example takes rough, round values for a chromium-like impurity on the silicon site of silicon carbide: gap 3.2 eV, $W=4$ eV, $V=3$ eV and $U=5$ eV. The neutral centre has $p=2$.

For one flavour with d level $E$, the Green function is $G(z)=[z-E-\Sigma(z)]^{-1}$. A semi-elliptic band centred at $c$ contributes
\begin{equation}
\Sigma_c(z)=\frac{2V^2}{W^2}\left[s-\sqrt{s-W}\sqrt{s+W}\right],\qquad s=z-c ,
\end{equation}
and $\Sigma$ is the sum over both bands. If midgap separates occupied from empty states, then
\begin{equation}
n=\frac12+\frac1\pi\int_0^\infty {\rm Re}\,G(m+iy)\,dy ,
\end{equation}
because a state at energy $\epsilon$ contributes $\pi/2$ to the integral when it lies below $m$ and $-\pi/2$ when it lies above.

The two bands are mirror images about $m$. Hence a filled flavour with its level at $m-a$ mirrors an unfilled one at $m+a$, so that $n_o+n_u=1$ and $\chi_o=\chi_u$. By Eq.~(\ref{level}) the condition $E_o+E_u=2m$ requires $x=m+U/2$. The mirror relation also gives $\Phi_o-\Phi_u=E_o$. Since $A_a=\Phi_a+Un_a^2/2$ and $E_o=m-U\delta/2$, Eq.~(\ref{addition}) becomes
\begin{equation}
\frac{dE}{dp}=E_o+\frac U2(n_o^2-n_u^2)=m-\frac{U\delta}{2}+\frac{U\delta}{2}=m .
\end{equation}
This point is placed at $p=2.5$, halfway between the neutral and the singly negative centre, which fixes $E_d=-12.4$ eV.

The self-consistent occupations are $n_o=0.839$ and $n_u=0.161$, so $\delta=0.678$. The polarizability is $X=0.46$ per eV. With $n_o$ and $n_u$ held fixed as $p$ changes, the repulsion (labelled ``frozen-orbital'' in the program, although the flavour that is filled does change its orbitals) would be
\begin{equation}
U\delta^2=5.0\times0.678^2=2.30\ {\rm eV},
\end{equation}
and rehybridization reduces it to
\begin{equation}
U_{\rm eff}=\frac{2.30}{1+5.0\times0.4605}=\frac{2.30}{3.30}=0.70\ {\rm eV}.
\end{equation}
Spreading thus reduces the repulsion by a factor of 2.2 and rehybridization by a further 3.3, a factor of 7.2 in all. The second difference of the self-consistent total energy also gives 0.696 eV.

Per added electron the d charge grows by $0.678/3.30=0.21$. With $n_o$ and $n_u$ held fixed it would grow by 0.68, so rehybridization returns 0.47 electron to the surroundings. The d charge is nearly constant in this sense; it is not strictly fixed.

The transition level is $\varepsilon(p+1/p)=E(p+1)-E(p)$, the Fermi energy at which the two charge states have equal energy. For $p=0$ to 5 the successive spacings are 0.39, 0.60, 0.68 and 0.48 eV. They shrink towards the gap edges, and so do the d-charge steps. Dividing the first spacing by $U$ times the mean of the two adjacent steps, 0.095 and 0.150, gives an effective $\delta$ of 0.64, close to the midgap value. By Eq.~(\ref{main}), the small first spacing comes mainly from a larger $X$, which is 0.87 per eV at $p=1$. Near the conduction edge the two causes are of equal weight: at $p=4$, $\delta=0.62$ and $X=0.60$ per eV lower $U_{\rm eff}$ by factors of 0.84 and 0.82 relative to midgap.

Filling the other five flavours gives five more levels, crowded between 3.00 and 3.19 eV. Together they add only about 0.12 electron of d charge. Such highly charged states should not be taken literally, because the model omits the repulsion between electrons on the neighbours. The discussion below concerns the first five levels.

Because $dE/dE_d=N_d$ at a stationary solution,
\begin{equation}
\frac{d\varepsilon(p+1/p)}{dE_d}=N_d(p+1)-N_d(p).
\end{equation}
For the 1.61 eV level the right side is $3.410-3.208=0.202$, and directly shifting $E_d$ gives the same 0.202. A change of 1 eV in the atomic level, other parameters fixed, therefore moves this transition level by about 0.2 eV.

\section*{When the reduction fails}

For $V\to0$ the added electron is purely d-like and the shell cannot polarize: $\delta\to1$, $X\to0$ and $U_{\rm eff}\to U$. With $U=5$ eV and the addition energy held at midgap, $U_{\rm eff}$ is 3.59, 1.68, 0.70 and 0.31 eV for $V=1$, 2, 3 and 4 eV. At $V=1$ eV it exceeds the gap, and the multiplicity of levels is lost.

For small $U$ both classes have their d level at $m$ and differ by one occupied gap state. Its d weight is $Z=[1-\Sigma'(m)]^{-1}$, so $\delta\to Z$ and $U_{\rm eff}\to UZ^2$. Spreading still acts, but $UX\to0$ and rehybridization no longer matters.

For very large $U$ the unfilled level rises to $E_u\simeq U/2$. To leading order $n_u\simeq V^2/E_u^2$, hence $\chi\simeq2V^2/E_u^3=16V^2/U^3$ and
\begin{equation}
UX\simeq\frac{16NV^2}{U^2}.
\end{equation}
The bare repulsion returns once $U\gg4\sqrt N\,V$, about 38 eV here. The estimate is only asymptotic: at $U=38$ eV it gives $UX=1.0$ against the self-consistent 0.55, and $U_{\rm eff}/U$ is 0.60 at 38 eV and 0.89 at 100 eV. The trend starts much earlier: at $V=3$ eV the ratio $U/U_{\rm eff}$ is 7.2 for $U=3$ and 5 eV, but 6.0 for 8 eV and 4.5 for 12 eV. If $X$ were held fixed, $U_{\rm eff}$ would saturate at $\delta^2/X$. It does not saturate in this scan, because a larger $U$ also weakens the hybridization.

\section*{How far to trust the charge states}

Correlation beyond mean field can be examined in a cluster with one valence and one conduction level per flavour. Orbital signs can be chosen so that every hopping element is negative or zero. The ground state in each sector is then unique and positive, hence symmetric under exchange of like flavours, and this symmetry makes exact diagonalization small. Averaged over $p=1$ to 4, the exact $U_{\rm eff}$ is 0.87 eV, against 1.08 eV in Hartree-Fock for the same cluster. Mean field overestimates the repulsion there by 24\% of the exact value. The reduction is therefore not a mean-field artefact in the cluster, although the size of the correction with full bands remains untested.

The gap, the bond length of 0.19 nm and the dielectric constant of 10 are rough values for silicon carbide; $V$ and $U$ are model choices. Ten equal couplings are a strong simplification. At a tetrahedral site the e orbitals point between the neighbours and couple more weakly than the t$_2$ orbitals. If the added electrons enter e orbitals with half the coupling, $U_{\rm eff}$ at midgap rises from 0.70 to 1.58 eV. At that uniform spacing the gap would hold two or three levels, against four or five at a uniform 0.70 eV; total-energy differences for filling the e orbitals give two, near 0.4 and 1.6 eV. Since the e orbitals lie lowest at a tetrahedral site, this variant is closer to chromium on the silicon site than the equal-coupling example. Halving every conduction-band coupling instead gives 0.97 eV. A Hund exchange of 0.8 eV, with one spin direction filled first, gives 0.58 eV. In each variant $E_d$ is readjusted to keep the addition energy at midgap.

The charge pushed out of the d shell also repels. Let a fraction $q=0.205$ of the added electron stay on the impurity and $1-q$ form a shell at the bond length $d$. The omitted curvature is
\begin{equation}
\left[(1-q)^2+2q(1-q)\right]\frac{e^2}{\epsilon d}
=(1-q^2)\frac{e^2}{\epsilon d}=0.73\ {\rm eV},
\end{equation}
with $e^2/(\epsilon d)=0.76$ eV in Gaussian units. This is as large as $U_{\rm eff}$ itself. Charge that spreads beyond the neighbours would lower this estimate, and bulk screening is only a rough description at such a short distance.

Relaxation acts the other way. Let the four neighbours move outward by $Q$, each against a spring constant $k$. With a linear force $F$ per added electron, minimizing $-FpQ+2kQ^2$ gives $-F^2p^2/(8k)$, which changes the curvature by $-F^2/(4k)$. If the valence coupling scales as $d^{-3.5}$ and the conduction coupling is held fixed, $F=58$ eV/nm at midgap. A rough $k=1000$ eV/nm$^2$ then gives $-0.84$ eV. Taken alone, this would make the total curvature at midgap negative, so that an intermediate charge state there would be unstable against its two neighbours. The force is weaker for the two highest of the five levels, so the estimate does not carry over to them.

These corrections are comparable with the result and need not add. The model explains how several charge states can fit into the gap; it does not predict their number for chromium in silicon carbide.

\section*{What to do in practice}

The formal charge of the impurity should not be read as its d charge. In the example five added electrons change the d charge by 0.75. Likewise, neither $U$ nor the splitting of the mean-field d levels gives the spacing of transition levels. That splitting is $E_u-E_o=U\delta=3.39$ eV, nearly five times $U_{\rm eff}$. Transition levels should be obtained from total-energy differences, with the lattice relaxed in each charge state and the crystal field included.

For compensation, the level positions decide how many carriers each impurity removes. In the model, a neutral centre accepts one electron when the Fermi level passes 1.61 eV and a second at 2.28 eV. If the impurities outnumber the net shallow donors, and no other deep defect matters, the first acceptor level is partly filled and holds the Fermi level near 1.61 eV.

At 300 K the thermal energy is 0.026 eV. With the Fermi level midway between the levels at 1.01 and 1.61 eV, each adjacent charge state is suppressed by about $\exp(-0.30/0.026)\approx10^{-5}$, apart from degeneracy factors. Temperature therefore does not blur the charge states at this spacing. The uncertainty lies in the level positions, which for a real dopant should be measured before its concentration is chosen. The main values are collected in the numerical output, which counts levels only for $p=0$ to 5.

\section*{Numbers as computed}
\begin{verbatim}
gap 3.2 eV, band half-width 4.0 eV, flavours 10
coupling V 3.0 eV, bare repulsion U 5.0 eV, E_d -12.425 eV
d occupation of filled flavour 0.8390, empty 0.1610
mean-field level: filled -0.095 eV, empty 3.295 eV
delta 0.6780, X 0.4605 1/eV, 1+U*X 3.3025
frozen-orbital repulsion 2.299 eV
U_eff at midgap: formula 0.6960 eV, energies 0.6960 eV
d charge per added electron: formula 0.2053, direct 0.2053
reduction U/U_eff 7.18
p=0, charge +2 e: total d charge 2.963 electrons
p=1, charge +1 e: total d charge 3.058 electrons
p=2, charge +0 e: total d charge 3.208 electrons
p=3, charge -1 e: total d charge 3.410 electrons
p=4, charge -2 e: total d charge 3.599 electrons
p=5, charge -3 e: total d charge 3.716 electrons
transition level (1/0) 0.617 eV above valence edge
transition level (2/1) 1.007 eV above valence edge
transition level (3/2) 1.605 eV above valence edge
transition level (4/3) 2.284 eV above valence edge
transition level (5/4) 2.766 eV above valence edge
levels inside gap 5, charge states 6
shift of level (3/2) per eV shift of E_d 0.202 eV
V=1.0 eV, U=5.0 eV: U_eff 3.593 eV, d charge step 0.747
V=2.0 eV, U=5.0 eV: U_eff 1.680 eV, d charge step 0.395
V=3.0 eV, U=5.0 eV: U_eff 0.696 eV, d charge step 0.205
V=4.0 eV, U=5.0 eV: U_eff 0.312 eV, d charge step 0.126
U=3.0 eV, V=3.0 eV: U_eff 0.419 eV, U/U_eff 7.17
U=5.0 eV, V=3.0 eV: U_eff 0.696 eV, U/U_eff 7.18
U=8.0 eV, V=3.0 eV: U_eff 1.327 eV, U/U_eff 6.03
U=12.0 eV, V=3.0 eV: U_eff 2.693 eV, U/U_eff 4.46
cluster U_eff: exact 0.871 eV, Hartree-Fock 1.078 eV
cluster d charge step: exact 0.243, Hartree-Fock 0.280
cluster correlation energy at p=2 -0.716 eV
U_eff, e orbitals filled and coupled by V/2: 1.584 eV
U_eff, conduction coupling V/2: 0.970 eV
U_eff, Hund exchange 0.8 eV: 0.575 eV
bond 0.19 nm, dielectric constant 10.0: e^2/(eps d) 0.758 eV
omitted repulsion involving neighbour charge 0.726 eV
level change per eV of valence coupling 1.051 eV
breathing force 58.09 eV/nm, bond spring 1000 eV/nm^2
lowering of U_eff by breathing relaxation 0.844 eV
thermal energy at 300 K 0.0259 eV, U_eff/kT 26.9
\end{verbatim}
